# Kramers doublets: principal g values and the sign of their product: a numerical check

```python
# Kramers doublet in a static field: H = H0 + muB B.m, m = L + ge S (hbar = 1).
# Projected 2x2 matrices m_k = (1/2) sum_a g_ka sigma_a.  Results under test:
#   G_kl = 2 Tr(m_k m_l) = (g g^T)_kl,  splitting = muB sqrt(B.G.B) + O(B^3),
#   gX gY gZ = det g = 4 Im Tr(m_x m_y m_z),  [m_k,m_l] = i det g eps_kln (G^-1 m)_n.
# s = sign(det g) is checked against precession sense, circular dichroism and the
# Chern number of the lower level, all from the full Hamiltonian in a weak field.
# Examples: t2g^5 model (zeta spin-orbit, k orbital reduction, eps orbital energies)
# and frozen-orbital hole states of bent CaF2+.  Energies in cm^-1.
import numpy as np, sympy as sp
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, dft
scf.hf.MUTE_CHKFILE = True
ge = abs(sc.value('electron g factor'))
muB = sc.value('Bohr magneton') / (sc.h * sc.c * 100)
hartree = sc.value('hartree-inverse meter relationship') / 100
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.array([[[float(sp.LeviCivita(i, j, k)) for k in range(3)] for j in range(3)] for i in range(3)])
rng = np.random.default_rng(1)
fmt = lambda v, d=5: ' '.join(f'{x:.{d}f}' for x in np.ravel(v))

# symbolic identities for a general g
gs = sp.Matrix(3, 3, sp.symbols('g0:9', real=True)); Bs = sp.Matrix(sp.symbols('b0:3', real=True))
ps = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]), sp.Matrix([[1, 0], [0, -1]])]
zero = sp.zeros(2, 2)
ms = [sum((gs[k, a] * ps[a] / 2 for a in range(3)), zero) for k in range(3)]
cof = gs.adjugate().T
assert sp.expand((ms[0] * ms[1] * ms[2]).trace() - sp.I * gs.det() / 4) == 0
for k in range(3):
    for l in range(3):
        assert sp.expand(2 * (ms[k] * ms[l]).trace() - (gs * gs.T)[k, l]) == 0
        rhs = sum((sp.I * sp.LeviCivita(k, l, n) * cof[n, c] * ps[c] / 2
                   for n in range(3) for c in range(3)), zero)
        assert (ms[k] * ms[l] - ms[l] * ms[k] - rhs).expand() == zero
Hs = sum((Bs[k] * ms[k] for k in range(3)), zero)
assert (Hs * Hs - (Bs.T * gs * gs.T * Bs)[0] * sp.eye(2) / 4).expand() == zero

def project(H, m, n=0):
    E, V = np.linalg.eigh(H); P = V[:, 2 * n:2 * n + 2]
    assert E[2 * n + 1] - E[2 * n] < 1e-7
    m2 = np.einsum('ai,kab,bj->kij', P.conj(), m, P)
    assert np.abs(np.einsum('kii->k', m2)).max() < 1e-8
    return m2
def analyse(m2):
    g = np.einsum('kij,aji->ka', m2, sig).real
    G = 2 * np.einsum('kij,lji->kl', m2, m2).real
    w, ax = np.linalg.eigh(G)
    if np.linalg.det(ax) < 0: ax[:, 0] *= -1
    return g, G, np.sqrt(np.clip(w, 0, None)), ax, 4 * np.trace(m2[0] @ m2[1] @ m2[2]).imag
def change(m2, U): return np.einsum('ai,kab,bj->kij', U.conj(), m2, U)
def canonical(m2, ax):
    mp = np.einsum('ka,kij->aij', ax, m2)
    v = np.linalg.eigh(mp[2])[1][:, ::-1].copy()
    v[:, 1] *= np.exp(-1j * np.angle(v[:, 0].conj() @ mp[0] @ v[:, 1]))
    return change(mp, v)
def chern(H, m, b, nt=40, nf=80):
    t, f = np.meshgrid(np.linspace(0, np.pi, nt + 1), np.linspace(0, 2 * np.pi, nf + 1), indexing='ij')
    n = np.array([np.sin(t) * np.cos(f), np.sin(t) * np.sin(f), np.cos(t)])
    V = np.linalg.eigh(H + b * np.einsum('ktf,kab->tfab', n, m))[1]
    c = [V[:-1, :-1], V[1:, :-1], V[1:, 1:], V[:-1, 1:]]
    loop = np.prod([np.einsum('tfan,tfan->tfn', c[i].conj(), c[(i + 1) % 4]) for i in range(4)], axis=0)
    return -np.angle(loop).sum((0, 1)) / (2 * np.pi)
C_free = chern(np.zeros((2, 2)), ge * sig / 2, 1.0)[0]
assert abs(abs(C_free) - 1) < 1e-8

def field_tests(H, m, motion=True):
    E, V = np.linalg.eigh(H); gap = E[2] - E[0]
    m2 = project(H, m); g, G, ga, ax, det = analyse(m2); s = np.sign(det)
    assert np.allclose(g @ g.T, G, atol=1e-9) and abs(abs(det) - ga.prod()) < 1e-7
    assert np.allclose(analyse(canonical(m2, ax))[0], np.diag([ga[0], s * ga[1], ga[2]]), atol=1e-7)
    mv = np.einsum('ai,kab,bj->kij', V.conj(), m, V)
    n = rng.normal(size=3); z = np.einsum('k,kij->ij', n, mv)
    second = z[:2, 2:] @ np.diag(1 / (E[0] - E[2:])) @ z[2:, :2]
    assert np.abs(second - np.trace(second) / 2 * np.eye(2)).max() < 1e-8 * abs(np.trace(second))
    dirs = rng.normal(size=(20, 3)); dirs /= np.linalg.norm(dirs, axis=1)[:, None]
    dev = []
    for b in (2e-3 * gap, 4e-3 * gap):
        e = np.linalg.eigvalsh(H + b * np.einsum('dk,kab->dab', dirs, m))
        lin = b * np.sqrt(np.einsum('dk,kl,dl->d', dirs, G, dirs))
        dev.append(np.linalg.norm(e[:, 1] - e[:, 0] - lin))
        assert dev[-1] < 1e-2 * np.linalg.norm(lin)
    assert abs(dev[1] / dev[0] - 8) < 0.25
    b = 1e-5 * gap; tol = 1e-3 * ga[2] ** 2
    def orbit(direction, phases):
        W = np.linalg.eigh(H + b * np.einsum('k,kab->ab', direction, m))
        psi = (W[1][:, :1] + W[1][:, 1:2] * np.exp(-1j * phases)) / np.sqrt(2)
        return W, np.einsum('at,kab,bt->kt', psi.conj(), m, psi).real
    for X, Y, Z in ((1, 2, 0), (2, 0, 1), (0, 1, 2)):
        W, tr = orbit(ax[:, Z], np.linspace(0, 2 * np.pi, 801))
        x, y = ax[:, X] @ tr, ax[:, Y] @ tr
        area = 0.5 * np.sum(x[:-1] * y[1:] - y[:-1] * x[1:])
        t = np.einsum('a,kab,b->k', W[1][:, 1].conj(), m, W[1][:, 0])
        tx, ty = ax[:, X] @ t, ax[:, Y] @ t
        dich = abs(tx + 1j * ty) ** 2 - abs(tx - 1j * ty) ** 2
        assert abs((W[0][1] - W[0][0]) / b - ga[Z]) < 1e-5
        assert abs(area - s * np.pi * ga[X] * ga[Y] / 4) < tol and np.sign(area) == s
        assert abs(dich - s * ga[X] * ga[Y]) < tol and np.sign(dich) == s
    if motion:
        h = 1e-3; W, tr = orbit(dirs[0], np.array([-h, 0, h]))
        rate = (tr[:, 2] - tr[:, 0]) / (2 * h) * (W[0][1] - W[0][0]) / b
        assert np.allclose(rate, det * np.cross(dirs[0], np.linalg.solve(G, tr[:, 1])), atol=tol)
    return gap, dev[1] / dev[0], area, dich

# d orbitals as traceless tensors f = r.Q.r; order yz, xz, xy, x2-y2, z2
Q = np.zeros((5, 3, 3))
for p, (i, j) in enumerate(((1, 2), (0, 2), (0, 1))): Q[p, i, j] = Q[p, j, i] = 2 ** -0.5
Q[3] = np.diag([1, -1, 0]) / 2 ** 0.5; Q[4] = np.diag([-1, -1, 2]) / 6 ** 0.5
T = -2j * np.einsum('kij,qjl->kqil', levi, Q)
Ld = np.einsum('pil,kqil->kpq', Q, (T + T.transpose(0, 1, 3, 2)) / 2)
assert np.allclose(Ld[0] @ Ld[1] - Ld[1] @ Ld[0], 1j * Ld[2])
assert np.allclose(sum(x @ x for x in Ld), 6 * np.eye(5)) and np.allclose(Ld[:, :3, :3], 1j * levi)
lt = np.array([np.kron(Ld[k, :3, :3], np.eye(2)) for k in range(3)])
st = np.array([np.kron(np.eye(3), sig[k] / 2) for k in range(3)])
ann = []
for p in range(6):
    op = np.eye(1)
    for q in range(6):
        op = np.kron(op, np.diag([1., -1.]) if q < p else np.array([[0., 1.], [0., 0.]]) if q == p else np.eye(2))
    ann.append(op)
five = np.where(np.isclose(np.diag(sum(c.T @ c for c in ann)), 5))[0]
Epq = np.array([[(c.T @ d)[np.ix_(five, five)] for d in ann] for c in ann])
zeta, kred = 400.0, 0.9
m_one = kred * lt + ge * st
m5 = np.einsum('kpq,pqab->kab', m_one, Epq)
def h_one(eps): return np.kron(np.diag(eps), np.eye(2)) + zeta * sum(lt[k] @ st[k] for k in range(3))
def H5(eps):
    H = np.einsum('pq,pqab->ab', h_one(eps), Epq)
    return H - np.linalg.eigvalsh(H)[0] * np.eye(6)
def closed_form(eps):
    a, b, c = abc = abs(np.linalg.eigh(np.diag(eps) + zeta / 2 * (np.ones((3, 3)) - np.eye(3)))[1][:, -1])
    return abc, np.array([ge * (a*a - b*b - c*c) - 4*kred*b*c, ge * (b*b - a*a - c*c) - 4*kred*a*c,
                          ge * (c*c - a*a - b*b) - 4*kred*a*b])
R = Rotation.from_euler('ZYZ', [30, 40, 50], degrees=True).as_matrix()
m_lab = np.einsum('kl,lab->kab', R, m5)
theta = np.array([0.7, 0.4, -0.3]); U = expm(-1j * np.einsum('a,aij->ij', theta, sig))
print(f'ge = {ge:.8f}, muB = {muB:.6f} cm^-1/T, Chern number free electron = {C_free:.4f}')
print(f'model t2g^5: zeta = {zeta:.0f} cm^-1, k = {kred}, frame ZYZ 30 40 50 deg, theta = {fmt(theta,1)} rad')
for eps, expect in (([0., 100., 300.], -1), ([0., 100., 1000.], 1)):
    H = H5(eps); abc, gc = closed_form(eps)
    m2c = canonical(project(H, m5), np.eye(3))
    m2 = change(np.einsum('kl,lij->kij', R, m2c), U)
    g, G, ga, ax, det = analyse(m2)
    assert np.allclose(analyse(m2c)[1], np.diag(gc ** 2), atol=1e-9)
    assert abs(det - gc.prod()) < 1e-9 and np.sign(det) == expect
    assert np.allclose(abs(ax.T @ R), np.eye(3)[np.argsort(abs(gc))], atol=1e-8)
    hole = analyse(project(-h_one(eps).T, -m_one.transpose(0, 2, 1)))
    assert abs(hole[4] - det) < 1e-9 and np.allclose(hole[2], ga, atol=1e-9)
    assert abs(analyse(project(-h_one(eps), m_one))[4] - det) < 1e-9
    for _ in range(5):
        V = np.linalg.qr(rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2)))[0]
        o = analyse(change(m2, V))
        assert np.allclose(o[1], G, atol=1e-10) and abs(o[4] - det) < 1e-10
    assert np.allclose(analyse(change(m2, sig[2]))[0], g * [-1, -1, 1])
    tr = analyse(m2.transpose(0, 2, 1))
    assert np.allclose(tr[1], G) and abs(tr[4] + det) < 1e-10
    assert abs(analyse(np.einsum('ka,kij->aij', ax * [-1, 1, 1], m2))[4] + det) < 1e-9
    comm = 1j * det * np.einsum('p,pij->ij', np.linalg.inv(G)[2], m2)
    assert np.allclose(m2[0] @ m2[1] - m2[1] @ m2[0], comm, atol=1e-9)
    gap, ratio, area, dich = field_tests(H, m_lab)
    C = chern(H, m_lab, 1e-3 * gap)[0]
    assert abs(C - np.sign(det) * C_free) < 1e-6
    print(f'-- eps(yz,xz,xy) = {fmt(eps,0)} cm^-1, gap = {gap:.2f} cm^-1')
    print(f'a b c = {fmt(abc)}; closed-form gx gy gz = {fmt(gc)}')
    if expect < 0:
        for k in range(3):
            print(f'm_{"xyz"[k]}: m11 = {m2[k,0,0].real:.5f}, m12 = {m2[k,0,1].real:.5f} {m2[k,0,1].imag:+.5f}i')
        for k in range(3): print(f'g row {"xyz"[k]}: {fmt(g[k])} | G row: {fmt(G[k])}')
        print(f'eigenvalues of G = {fmt(ga ** 2)}')
        for k in range(3): print(f'axis {"XYZ"[k]} (lab) = {fmt(ax[:, k])}')
        print(f'Im Tr(mx my mz) = {det / 4:.5f}; det g if transposed = {tr[4]:.5f}')
        print(f'canonical diagonal g = {fmt(np.diag(analyse(canonical(m2, ax))[0]))}')
        e = np.linalg.eigvalsh(H + muB * m_lab[2]); lin = muB * np.sqrt(G[2, 2])
        print(f'1 T along lab z: exact {e[1]-e[0]:.6f}, formula {lin:.6f} cm^-1 = {lin*sc.c*1e-7:.3f} GHz')
    print(f'|gX| |gY| |gZ| = {fmt(ga)}; det g = {det:.5f}; Chern = {C:.4f}')
    print(f'B along Z: area {area:.4f} (formula {np.sign(det)*np.pi*ga[0]*ga[1]/4:.4f}), '
          f'I+ - I- {dich:.4f} (formula {np.sign(det)*ga[0]*ga[1]:.4f})')
    print(f'splitting error ratio for doubled field = {ratio:.3f}')
root = brentq(lambda d: analyse(project(H5([0, 0, d]), m5))[4], 100, 1000, xtol=1e-9)
r = np.sqrt(2 + 4 * kred / ge); cross = zeta / 2 * (1 + r - 2 / r)
assert abs(root - cross) < 1e-5
octa = analyse(project(H5([0, 0, 0.]), m5))
assert abs(octa[4] + ((ge + 4 * kred) / 3) ** 3) < 1e-9
print(f'axial sign change: r = {r:.5f}, formula {cross:.3f}, root search {root:.3f} cm^-1')
print(f'octahedral limit: |g| = {octa[2][0]:.5f}, det g = {octa[4]:.5f}')
tiny = analyse(np.einsum('ka,aij->kij', R @ np.diag([3, 2, 1e-9]) @ R, sig) / 2)
svd_min = np.linalg.svd(tiny[0])[1][-1]
assert abs(svd_min - 1e-9) < 1e-14 and abs(tiny[2][0] - 1e-9) > 1e-11
print(f'g = 3, 2, 1e-9: smallest from SVD {svd_min:.5e}, from sqrt eig G {tiny[2][0]:.2e}')

# CaF2+ : frozen RHF orbitals, holes in the six F 2p orbitals, bare-nucleus spin-orbit
bond, angle = 2.0, 150.0
y, z = bond * np.sin(np.radians(angle / 2)), bond * np.cos(np.radians(angle / 2))
mol = gto.M(atom=[('Ca', (0, 0, 0)), ('F', (0, y, z)), ('F', (0, -y, z))], basis='def2-svp', verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-10; mf.kernel()
assert mf.converged
no = mol.nelectron // 2; mo = mf.mo_coeff[:, no - 6:no]; eo = mf.mo_energy[no - 6:no]
Zs, Rs = mol.atom_charges(), mol.atom_coords()
centre = Zs @ Rs / Zs.sum()
def to_mo(A):
    A = np.einsum('pi,kpq,qj->kij', mo, A, mo); return (A - A.transpose(0, 2, 1)) / 2
def curl(origin):
    with mol.with_common_orig(origin): return to_mo(mol.intor('int1e_cg_irxp', comp=3))
grid = dft.gen_grid.Grids(mol); grid.level = 3; grid.build()
psi = dft.numint.eval_ao(mol, grid.coords, deriv=1) @ mo
def quad(vec):
    cr = np.array([vec[:, (k + 1) % 3, None] * psi[1 + (k + 2) % 3]
                   - vec[:, (k + 2) % 3, None] * psi[1 + (k + 1) % 3] for k in range(3)])
    return np.einsum('gi,kgj->kij', grid.weights[:, None] * psi[0], cr)
field = sum(Z * (grid.coords - A) / np.linalg.norm(grid.coords - A, axis=1)[:, None] ** 3 for Z, A in zip(Zs, Rs))
qL, qS = quad(grid.coords - centre), quad(field)
aS = to_mo(mol.intor('int1e_pnucxp', comp=3))
sL, sS = np.sign(np.sum(qL * curl(centre))), np.sign(np.sum(qS * aS))   # library sign convention
errL = np.abs(sL * curl(centre) - qL).max() / np.abs(qL).max()
errS = np.abs(sS * aS - qS).max() / np.abs(qS).max()
assert errL < 5e-3 and errS < 5e-3                                      # grid accuracy
fock = np.kron(np.diag(eo - eo[-1]), np.eye(2)) + sc.alpha ** 2 / 2 * sum(
    np.kron(-1j * sS * aS[k], sig[k] / 2) for k in range(3))
Hh = -hartree * fock.T
Hh -= np.linalg.eigvalsh(Hh)[0] * np.eye(12)
def m_hole(origin):
    A = curl(origin)
    return -np.array([(np.kron(-1j * sL * A[k], np.eye(2)) + ge * np.kron(np.eye(6), sig[k] / 2)).T
                      for k in range(3)])
mh = m_hole(centre); Eh = np.linalg.eigvalsh(Hh)[::2]
Ch = chern(Hh, mh, 1e-3 * np.diff(Eh).min())
print(f'-- CaF2: R = {bond} A, angle = {angle:.0f} deg, yz plane, C2 = z, E(RHF) = {mf.e_tot:.5f} Eh')
print(f'F 2p orbital energies = {fmt(eo)} Eh')
print(f'spin-free hole energies = {fmt((eo[-1] - eo[::-1]) * hartree, 0)} cm^-1')
print(f'largest spin-orbit element (alpha^2/2)|A| = {sc.alpha**2/2*np.abs(aS).max()*hartree:.1f} cm^-1')
print(f'quadrature vs analytic, relative: L {errL:.1e}, spin-orbit {errS:.1e}')
for n in range(6):
    g, G, ga, ax, det = analyse(project(Hh, mh, n))
    assert np.abs(G - np.diag(np.diag(G))).max() < 1e-5                 # C2v fixes the axes
    resolved = ga[2] * ga[1] < 200 * ga[0] ** 2                         # plaquette flux below pi
    if resolved: assert abs(Ch[2 * n] - np.sign(det) * C_free) < 1e-6
    label = f'{Ch[2 * n]:.2f}' if resolved else 'unresolved'
    print(f'doublet {n}: E {Eh[n]:.1f} cm^-1, |g| xyz {fmt(np.sqrt(np.diag(G)),4)}, det {det:.4f}, C {label}')
m2 = project(Hh, mh)
for k in range(3):
    print(f'ground m_{"xyz"[k]}: m11 = {m2[k,0,0].real:.5f}, m12 = {m2[k,0,1].real:.5f} {m2[k,0,1].imag:+.5f}i')
gap, ratio, area, dich = field_tests(Hh, mh, motion=False)
print(f'ground, B along largest g: area {area:.4f}, I+ - I- {dich:.4f}, error ratio {ratio:.3f}')
other = analyse(project(Hh, m_hole(Rs[0])))
print(f'origin: charge centre z = {centre[2]:.4f} bohr; origin at Ca: |g| xyz {fmt(np.sqrt(np.diag(other[1])),4)}')
print('every check passed')
```

Printed output:

```
ge = 2.00231930, muB = 0.466864 cm^-1/T, Chern number free electron = 1.0000
model t2g^5: zeta = 400 cm^-1, k = 0.9, frame ZYZ 30 40 50 deg, theta = 0.7 0.4 -0.3 rad
-- eps(yz,xz,xy) = 0 100 300 cm^-1, gap = 560.56 cm^-1
a b c = 0.44487 0.51222 0.73466; closed-form gx gy gz = -2.56446 -2.12820 -0.66128
m_x: m11 = -0.86909, m12 = -0.03118 -0.24490i
m_y: m11 = 0.43254, m12 = 0.60484 -0.94720i
m_z: m11 = 0.44604, m12 = -0.57030 +0.30849i
g row x: -0.06237 0.48980 -1.73819 | G row: 3.26509 -0.65126 -1.78167
g row y: 1.20967 1.89440 0.86509 | G row: -0.65126 5.80042 -1.77685
g row z: -1.14061 -0.61699 0.89209 | G row: -1.78167 -1.77685 2.47747
eigenvalues of G = 0.43729 4.52926 6.57644
axis X (lab) = -0.55667 -0.32139 -0.76604
axis Y (lab) = 0.82960 -0.26326 -0.49240
axis Z (lab) = -0.04341 -0.90962 0.41318
Im Tr(mx my mz) = -0.90226; det g if transposed = 3.60905
canonical diagonal g = 0.66128 -2.12820 2.56446
1 T along lab z: exact 0.734844, formula 0.734845 cm^-1 = 22.030 GHz
|gX| |gY| |gZ| = 0.66128 2.12820 2.56446; det g = -3.60905; Chern = -1.0000
B along Z: area -1.1053 (formula -1.1053), I+ - I- -1.4073 (formula -1.4073)
splitting error ratio for doubled field = 8.000
-- eps(yz,xz,xy) = 0 100 1000 cm^-1, gap = 932.43 cm^-1
a b c = 0.21590 0.23396 0.94797; closed-form gx gy gz = -2.61411 -2.51990 1.41460
|gX| |gY| |gZ| = 1.41460 2.51990 2.61411; det g = 9.31839; Chern = 1.0000
B along Z: area 2.7996 (formula 2.7997), I+ - I- 3.5647 (formula 3.5647)
splitting error ratio for doubled field = 8.000
axial sign change: r = 1.94882, formula 384.513, root search 384.513 cm^-1
octahedral limit: |g| = 1.86744, det g = -6.51238
g = 3, 2, 1e-9: smallest from SVD 1.00000e-09, from sqrt eig G 0.00e+00
-- CaF2: R = 2.0 A, angle = 150 deg, yz plane, C2 = z, E(RHF) = -875.53162 Eh
F 2p orbital energies = -0.54585 -0.51814 -0.51735 -0.50948 -0.50849 -0.50445 Eh
spin-free hole energies = 0 887 1106 2832 3006 9087 cm^-1
largest spin-orbit element (alpha^2/2)|A| = 309.2 cm^-1
quadrature vs analytic, relative: L 1.0e-04, spin-orbit 8.5e-06
doublet 0: E 0.0 cm^-1, |g| xyz 2.3449 2.0567 2.2073, det 10.6451, C 1.00
doublet 1: E 831.4 cm^-1, |g| xyz 1.0876 3.5036 1.1187, det 4.2625, C 1.00
doublet 2: E 1225.8 cm^-1, |g| xyz 0.7870 0.4348 1.2646, det 0.4327, C 1.00
doublet 3: E 2811.3 cm^-1, |g| xyz 1.2861 3.0332 1.2317, det 4.8048, C 1.00
doublet 4: E 3087.1 cm^-1, |g| xyz 1.3429 0.8346 1.0906, det 1.2224, C 1.00
doublet 5: E 9120.8 cm^-1, |g| xyz 1.9035 1.9861 1.9202, det 7.2597, C 1.00
ground m_x: m11 = -0.00364, m12 = 0.61835 -0.99614i
ground m_y: m11 = 0.00515, m12 = -0.87367 -0.54235i
ground m_z: m11 = 1.10362, m12 = 0.00650 -0.00000i
ground, B along largest g: area 3.5654, I+ - I- 4.5396, error ratio 8.000
origin: charge centre z = 0.4634 bohr; origin at Ca: |g| xyz 2.3463 2.0573 2.2073
every check passed
```
